# Weibull Slope Crossover in Two-Cell Oxide Breakdown with an Accelerated Second Defect

## 1. The law of the crossover

### The form of the answer

A thin oxide film under constant electrical stress slowly collects defects. In the percolation picture, breakdown occurs when defects connect one electrode to the other. Consider a film so thin that two defects, one above the other, complete such a path. The film is divided into $N$ columns of two cells each, and the device breaks when both cells of any one column are defective.

The model has two rates. In a fresh column each cell becomes defective at the constant rate $\lambda$. When one cell is defective, the other becomes defective at the rate $\mu=k\lambda$, where $k$ is the acceleration factor. Defects do not heal, columns do not influence one another, and all columns are fresh at $t=0$.

Let $F(t)$ be the probability that the device has broken by time $t$. The natural quantity is the cumulative hazard

$$H(t)=-\ln[1-F(t)]. \tag{1}$$

A Weibull distribution has $H=(t/\eta)^\beta$, which is a straight line of slope $\beta$ when $\ln H$ is plotted against $\ln t$. For any other distribution the plot is curved, and its local slope is

$$\beta(t)=\frac{d\ln H}{d\ln t}=\frac{t\,H'(t)}{H(t)}. \tag{2}$$

Much of the answer follows from symmetry and dimensions. The columns are identical and independent, so the device survives with probability $S^N$, where $S(t)$ is the survival probability of one column. Therefore

$$H=N H_{\rm col},\qquad H_{\rm col}=-\ln S. \tag{3}$$

The factor $N$ adds the constant $\ln N$ to $\ln H$. It shifts the Weibull plot vertically and leaves $\beta(t)$ unchanged at a given time.

The two cells of a fresh column are equivalent, so $\lambda$ enters through the total rate of first defects, $a=2\lambda$. Since $H_{\rm col}$ has no dimension, it can depend on $a$, $\mu$ and $t$ only through two dimensionless combinations, which we take as

$$x=\mu t,\qquad r=\frac{a}{\mu}=\frac{2}{k}. \tag{4}$$

If first defects are rare on the time scale $1/\mu$, the chance of failure is proportional to the rate at which they appear. To leading order in $r$ the result must then have the form

$$H=N r\,g(\mu t). \tag{5}$$

The slope derived from this form is a function of $\mu t$ alone, because $Nr$ cancels in (2). A crossover in slope can therefore lie only at a time of order $1/\mu$, the mean waiting time for the second defect. What remains is to find $g$, to show that the slope falls from 2 to 1, and to determine how good the leading order is.

### An equation for the column hazard

Let $P_0(t)$ be the probability that a column is fresh, and $P_1(t)$ the probability that exactly one of its cells is defective. Fresh columns are lost at rate $a$. Half-finished columns are gained at that rate and lost at rate $\mu$:

$$P_0'=-aP_0,\qquad P_1'=aP_0-\mu P_1, \tag{6}$$

with $P_0(0)=1$ and $P_1(0)=0$. The column survives in either state, so $S=P_0+P_1$. Adding the equations in (6) gives $S'=-\mu P_1$.

The hazard of a column is its failure rate given that it has survived:

$$h=H_{\rm col}'=-\frac{S'}{S}=\frac{\mu P_1}{S}. \tag{7}$$

Thus $h/\mu$ is the probability that a surviving column is half-finished. Differentiating (7) by the quotient rule, we find

$$h'=\frac{\mu P_1'}{S}-\frac{\mu P_1S'}{S^2}
=\frac{\mu(aP_0-\mu P_1)}{S}+h^2. \tag{8}$$

The last term has a positive sign because $-S'/S=h$. We now use $P_0/S=1-P_1/S=1-h/\mu$. The first term on the right of (8) becomes $a\mu-ah-\mu h$, and hence

$$h'=a\mu-(a+\mu)h+h^2=(\mu-h)(a-h),\qquad h(0)=0. \tag{9}$$

This equation shows the two stages of the process. Initially $h$ is zero and grows at the rate $a\mu$. The growth slows as $h$ rises, and $h$ tends to the smaller of $a$ and $\mu$. For a strongly accelerated second defect the smaller rate is $a$: the first defect then limits the rate of failure.

### Solution for any acceleration with $k>2$

Take $k>2$, so that $a<\mu$ and $r<1$. Equation (9) is separable. The identity

$$\frac{1}{(\mu-h)(a-h)}=\frac{1}{\mu-a}\left[\frac{1}{a-h}-\frac{1}{\mu-h}\right] \tag{10}$$

is verified by putting the bracket over a common denominator, where its numerator becomes $\mu-a$. Integrating from time zero, where $h=0$, gives

$$\ln\frac{\mu-h}{a-h}-\ln\frac{\mu}{a}=(\mu-a)t. \tag{11}$$

Define $y=(\mu-a)t=(1-r)x$. Exponentiation gives $\mu-h=(\mu/a)e^y(a-h)$. Collecting the terms in $h$,

$$h\left(\frac{\mu}{a}e^y-1\right)=\mu(e^y-1).$$

We divide by the bracket and multiply numerator and denominator by $re^{-y}$. Since $r\mu=a$,

$$h=a\,\frac{1-e^{-y}}{1-re^{-y}}. \tag{12}$$

The fraction lies below 1 at every finite time because $r<1$, so $h<a$ throughout.

To integrate (12), subtract its late value:

$$h=a-\frac{a(1-r)e^{-y}}{1-re^{-y}}. \tag{13}$$

The derivative of $\ln(1-re^{-y})$ with respect to time is $r(\mu-a)e^{-y}/(1-re^{-y})$. Because $r(\mu-a)=a(1-r)$, this is the second term of (13) without its minus sign. With $H_{\rm col}(0)=0$ the result is

$$H_{\rm col}=at+\ln(1-r)-\ln(1-re^{-y}). \tag{14}$$

Taking $S=e^{-H_{\rm col}}$ and using $e^{-at}e^{-y}=e^{-\mu t}$, we obtain

$$S=\frac{\mu e^{-at}-a e^{-\mu t}}{\mu-a}. \tag{15}$$

### The two limiting slopes

At very short times (9) gives $h\simeq a\mu t$. Integration gives

$$H\simeq \frac{N a\mu t^2}{2}=N\lambda\mu t^2. \tag{16}$$

The slope is 2, because two events must both occur in a short time. Either cell may be the first. Each order contributes $\lambda\mu t^2/2$, the factor one half arising because the events have a prescribed order. Acceleration raises the early failure probability by the factor $k$ relative to a film with $\mu=\lambda$, but it does not remove the need for two events.

The first correction shows when this limit ends. Inserting $h\simeq a\mu t$ into the linear term of (9) gives $h\simeq a\mu t[1-(a+\mu)t/2]$. Integration gives $H_{\rm col}\simeq(a\mu t^2/2)[1-(a+\mu)t/3]$. Their ratio in (2), expanded to first order in time, is

$$\beta\simeq2\left[1-\frac{(a+\mu)t}{2}+\frac{(a+\mu)t}{3}\right]
=2-\frac{(a+\mu)t}{3}. \tag{17}$$

At late times $e^{-y}$ vanishes, and (14) becomes

$$H\simeq N[at+\ln(1-r)]. \tag{18}$$

For small $r$, $\ln(1-r)\simeq-r=-a/\mu$, so that $H\simeq Na(t-1/\mu)$. First defects then appear at a steady rate, and each causes failure after a mean delay $1/\mu$. The constant delay loses importance as time passes, and the slope tends to 1. One rare event, followed by a comparatively quick one, acts as a single event.

### Why the slope falls without interruption

The two limits do not exclude a slope that rises for part of the way. To exclude it, write $H_{\rm col}=\int_0^t h(\tau)d\tau$ and substitute $\tau=st$. Equation (2) then gives

$$\frac1{\beta(t)}=\frac{H_{\rm col}}{th}
=\int_0^1\frac{h(st)}{h(t)}\,ds. \tag{19}$$

It is enough to show that the ratio in the integral increases with $t$ for every $s$ between 0 and 1. Define the logarithmic derivative $E(t)=d\ln h/d\ln t$. The corresponding derivative of $\ln[h(st)/h(t)]$ is $E(st)-E(t)$, which is positive if $E$ decreases with time.

From (12), and because $y$ is proportional to $t$,

$$E=y\left[\frac{e^{-y}}{1-e^{-y}}-\frac{re^{-y}}{1-re^{-y}}\right]
=\frac{(1-r)y}{D(y)}, \tag{20}$$

where combining the fractions and multiplying above and below by $e^y$ gives

$$D(y)=(e^y-1)(1-re^{-y})=e^y-1-r+re^{-y}. \tag{21}$$

Here $D(0)=0$ and $D''=e^y+re^{-y}>0$. The ratio $D/y$ is the slope of the chord from the origin to a point on this convex curve, so it increases with $y$. Therefore $E$ decreases, the integral (19) increases, and $\beta$ falls monotonically. This holds for every $k>2$, not merely for strong acceleration.

### The strongly accelerated limit

For $k\gg1$, $r$ is small and (12) suggests the reduced hazard

$$h_0=a(1-e^{-\mu t}). \tag{22}$$

Its accuracy can be bounded at all times. Let $w=a-h$, so that (9) gives $w'=-(\mu-h)w$ with $w(0)=a$. Since $0\le h<a$, the decay rate $\mu-h$ lies between $\mu-a$ and $\mu$. Therefore

$$ae^{-\mu t}\le w\le ae^{-(\mu-a)t},$$

and, on returning to $h=a-w$,

$$a[1-e^{-(1-r)x}]\le h\le a(1-e^{-x}). \tag{23}$$

The function $1-e^{-x}$ is concave and starts from zero. Its value at $(1-r)x$ is therefore at least $(1-r)$ times its value at $x$. Equation (23) becomes

$$1-r\le\frac{h}{h_0}\le1. \tag{24}$$

Integration preserves these bounds, so the reduced $H$ obeys the same inequality. The error relative to the reduced value is at most $r$, even after a column is likely to have failed. The slope contains the ratio of $h$ to $H$, so it lies between $(1-r)$ and $1/(1-r)$ times its reduced value.

Integrating (22) and multiplying by $N$ gives the function sought in (5):

$$H_0=Na\left[t-\frac{1-e^{-\mu t}}{\mu}\right]
=Nr(x-1+e^{-x}). \tag{25}$$

Thus $g(x)=x-1+e^{-x}$. Its derivative is $1-e^{-x}$, and (2) gives the crossover law

$$\boxed{\beta_0(x)=\frac{x(1-e^{-x})}{x-1+e^{-x}}.} \tag{26}$$

For small $x$, the numerator is $x^2(1-x/2+\cdots)$ and the denominator is $(x^2/2)(1-x/3+\cdots)$. Hence $\beta_0\simeq2-x/3$, in agreement with (17) when $a\ll\mu$. For large $x$, the exponentials vanish and $\beta_0\simeq x/(x-1)$.

Equation (25) also has a direct reading. While few columns have been hit, first defects appear in the device at rate $Na$. One born at time $s$ has completed its path by time $t$ with probability $1-e^{-\mu(t-s)}$. The expected number of completed paths, if the process is allowed to continue after the first, is

$$\int_0^t Na\,[1-e^{-\mu(t-s)}]\,ds=H_0(t). \tag{27}$$

Under the same condition, the births form a Poisson process. Completed paths are then also Poisson distributed, and the probability of having none is $e^{-H_0}$.

## 2. Where the crossover appears

### Results carried forward

There are $N$ independent columns. A fresh column receives its first defect at rate $a=2\lambda$, and its remaining cell then fails at rate $\mu=k\lambda$. With $x=\mu t$ and $r=a/\mu=2/k\ll1$, equations (25) and (26) give

$$H=Nrg(x),\quad g(x)=x-1+e^{-x},\quad
\beta=\frac{x(1-e^{-x})}{g(x)}. \tag{28}$$

The device failure probability is $F=1-e^{-H}$. The subscript that marked the reduced formulas is now dropped. By (24), the reduced $H$ exceeds the full one by at most a fraction $r$ of the reduced value.

### Crossover time and failure fraction

A convenient midpoint is the time at which $\beta=3/2$. Solving this condition numerically by bracketed root finding gives

$$x_*=2.149,\qquad t_*=\frac{2.149}{\mu}. \tag{29}$$

Another estimate comes from the leading power laws. The early curve $Nrx^2/2$ meets the late line $Nrx$ at $x=2$, where (28) gives a slope of 1.52. The two estimates nearly coincide, but the transition is gradual: the slope is 1.85 at $x=0.5$ and 1.24 at $x=5$.

At a given $\mu$, the crossover time does not depend on $N$ and, to leading order in $r$, does not depend on the first-defect rate. The fraction of devices that have failed by then depends on both. Since $g(x_*)=1.266$,

$$F_*=1-\exp(-1.266\,Nr). \tag{30}$$

The number $Nr$ has a physical meaning. At late times (7) and (12) give $h/\mu\to r$, so a surviving device contains on average $Nr$ half-finished columns. They are created at rate $Na$ and last for a mean time $1/\mu$.

The time $t_{63}$, at which 63% of devices have failed, satisfies $H=1$, or $Nrg(x_{63})=1$. Two cases follow.

If $Nr\ll1$, then $x_{63}$ is large and $g\simeq x-1$. Therefore

$$t_{63}\simeq\frac1{Na}+\frac1\mu,\qquad
\beta(t_{63})\simeq1+Nr. \tag{31}$$

The second result follows from $\beta\simeq x/(x-1)$ with $x_{63}-1=1/(Nr)$. Most devices fail on the branch of slope 1, and slope 2 is confined to the early tail.

If $Nr\gg1$, then $x_{63}$ is small and $g\simeq x^2/2$. This gives $x_{63}\simeq\sqrt{2/(Nr)}$ and a slope near 2 for most of the population. Slope 1 is approached when almost no devices survive. Strong acceleration, $k\gg1$, is therefore not enough to make the crossover visible. To place the midpoint at or below the 63% level requires $1.266Nr\le1$, or $k\ge2.53N$.

With no acceleration, $k=1$, the reduced law (28) does not apply. The cells are then independent, and $S=1-(1-e^{-\lambda t})^2$, which is also what (15) gives for $a=2\lambda$ and $\mu=\lambda$. At early times $H\simeq N(\lambda t)^2$, so $\lambda t_{63}\simeq N^{-1/2}$. Equation (17), whose short-time derivation does not require $k>2$, gives a slope $2-\lambda t$. A large device consequently fails with a slope close to 2.

Area also affects how failure times scale. At a fixed failure fraction, $\ln N+\ln H_{\rm col}(t)$ is constant. Differentiation gives $d\ln t/d\ln N=-1/\beta$. Failure time thus varies as $N^{-1/2}$ on the early branch and approaches $N^{-1}$ on the late branch.

### A thin silicon dioxide gate film

Take an SiO$_2$ film 1.6 nm thick with cells 0.8 nm on each side. Its area is $0.1\ \mu{\rm m}^2=10^5\ {\rm nm}^2$, so

$$N=\frac{10^5}{0.8^2}=156\,250.$$

The stress field is $E=10$ MV/cm, equivalent to 1.6 V across the film, and the temperature is 398 K. These are illustrative values for a thin gate oxide under stress.

For the acceleration, assume that the defect rate grows as $\exp(pE/k_BT)$, where $p$ is an effective bond dipole. With $p=1.3\ e\,{\rm nm}$, the coefficient $\gamma=p/k_BT$ is 3.79 cm/MV. Suppose that the first defect makes its cell partly conducting. The field in that cell falls by 40%, to 6 MV/cm, and the field in the other rises by 40%, to 14 MV/cm. The total voltage is unchanged because the cells have equal thickness. Then

$$k=\exp(3.79\times10\times0.4)=3.84\times10^6. \tag{32}$$

Choose $\lambda=3.0\times10^{-10}\ {\rm s}^{-1}$ per cell. The second-defect rate is $\mu=1.15\times10^{-3}\ {\rm s}^{-1}$, with a mean wait of 867 s. The expected number of half-finished columns is

$$Nr=\frac{2\times156\,250}{3.84\times10^6}=0.0813.$$

The slope passes 3/2 at $2.149\times867\ {\rm s}=1.86\times10^3$ s, or 31 min. By then $F_*=1-\exp(-1.266\times0.0813)=9.8\%$ of devices have failed. Equation (28) gives the following progression.

| $x$ | $t$ (s) | $F$ (%) | $\beta$ |
|---:|---:|---:|---:|
| 0.10 | 87 | 0.039 | 1.97 |
| 1.0 | 867 | 2.9 | 1.72 |
| 5.0 | 4340 | 28 | 1.24 |
| 20 | 17300 | 79 | 1.05 |

The 63% time follows from (31). Here $Na=9.38\times10^{-5}\ {\rm s}^{-1}$, so the mean wait for a first defect is $1.07\times10^4$ s. Adding the 867 s delay gives $t_{63}=1.15\times10^4$ s, or 3.2 h. The slope there is 1.08.

The early branch matters when the whole distribution is inferred from its centre. For a failure probability of 1 ppm, $H\simeq10^{-6}=Nrx^2/2$. Thus $x=4.96\times10^{-3}$ and $t=4.3$ s. A line of slope 1 drawn back from $t_{63}$ gives $10^{-6}t_{63}=0.0115$ s instead. In this model the line underestimates the 1 ppm time by a factor of about 370.

### Changing the area or the field

With all rates held fixed, increasing the area to $10\ \mu{\rm m}^2$ raises $Nr$ to 8.13. Solving $Nrg=1$ gives a slope of 1.84 at the 63% time. The curve $\beta(t)$ has not changed; the larger device fails at an earlier point on it.

Lowering the field has a similar effect on the slope. At 6 MV/cm, with the original area, temperature and fractional field rise held fixed,

$$k=\exp(3.79\times6\times0.4)=8.9\times10^3,\qquad Nr=35.$$

The slope at the 63% time is now 1.92. The value of $\lambda$ also falls with field, but it is not needed for this result because $Nr$ depends on the ratio of the rates. Under these assumptions, a slope near 1 found at high field can be carried to a lower field only if $Nr$ stays small there.

### What changes the result

**Defects present before stress.** If a device starts with a Poisson-distributed number of half-finished columns, of mean $n_0$, each completes its path with probability $1-e^{-x}$. The added hazard is

$$H_{\rm grown}=n_0(1-e^{-x}). \tag{33}$$

At small $x$ this is linear, so any nonzero $n_0$ restores slope 1 at the very earliest times. The initial slope of 2 therefore requires a fresh film. For an illustrative density of $10^6\ {\rm cm}^{-2}$, the area of $10^{-9}\ {\rm cm}^2$ gives $n_0=10^{-3}$. Equating (33) to the hazard in (28) shows that these defects dominate the cumulative hazard before 21 s. At 4.3 s the failure probability is about 6 ppm instead of 1 ppm. At $t_*$ the two hazards would be equal for a density of $1.2\times10^8\ {\rm cm}^{-2}$. The density that matters is that of defects able to accelerate breakdown, which need not equal the density of all electrical traps.

**Unequal acceleration.** Let the fractional field rise have a normal spread of standard deviation 0.02 about 0.40. Then $\ln\mu$ has standard deviation $\sigma=3.79\times10\times0.02=0.76$. Averaging the hazard over columns gives

$$H=Na\left[t-\left\langle\frac{1-e^{-\mu t}}{\mu}\right\rangle\right]. \tag{34}$$

At early times this is $Na\langle\mu\rangle t^2/2$. The mean of $\mu$ exceeds its median by the factor $e^{\sigma^2/2}=1.33$, so early failures increase by a third. Gaussian quadrature of (34) gives a slope of 1.43 at the former midpoint. The ratio of the time at which $\beta=1.2$ to that at which $\beta=1.8$ grows from 8.8 to 18. The spread leaves the limiting slopes at 2 and 1 but broadens the passage between them.

**Neighbouring cells.** A first defect might complete a path through any of nine cells in the other layer: the one opposite and its eight neighbours. If all nine have rate $\mu$, their total rate is $9\mu$. The midpoint moves from 1864 s to 207 s. The early hazard rises ninefold, while the late rate $Na$ is unchanged. A smaller field rise in the eight neighbours would give a smaller shift. If they are not accelerated at all, they add $8\lambda$ to $\mu$, a relative change of $8/k$, which is negligible here.

**Defect generation that slows with age.** Suppose both rates are multiplied by the same decreasing function of device age, so that the process advances with a clock proportional to $t^\alpha$. The formulas remain valid in that clock. Since $d\ln(t^\alpha)/d\ln t=\alpha$, the slope in ordinary time is multiplied by $\alpha$. For an illustrative $\alpha=0.7$, it falls from 1.4 to 0.7. The values 2 and 1 therefore belong to constant rates.

**The acceleration law and temperature.** The exponential field law is an assumption. If the rate instead varied as the 40th power of the local voltage, a rough illustrative exponent, the same 40% rise would give $k=1.4^{40}=7.0\times10^5$. With $\lambda$ held fixed, the midpoint would move to $1.0\times10^4$ s, where 43% of devices would have failed. With the exponential law, a temperature higher by 10 K multiplies $k$ by 0.69, because the exponent varies as $1/T$. The accompanying change in $\lambda$ requires a separate activation law and is not included in that factor.

**Tunnelling current.** Current through a series resistance lowers the voltage on the oxide. A zero-temperature estimate sums electrons below the Fermi level, with transmission $e^{-W}$. For a barrier height $\phi$ at the injecting electrode,

$$W(\phi)=\frac{2}{\hbar}\int_0^d\sqrt{2m_{\rm ox}(\phi-eEz)}\,dz, \tag{35}$$

where $d$ is the film thickness. Let the energy of an electron's motion normal to the film lie $\varepsilon$ below the Fermi level. If the difference between $m_e$ and $m_{\rm ox}$ is ignored for the motion along the film, the electron then sees the barrier $\phi+\varepsilon$. Its motion along the film can have any energy from 0 to $\varepsilon$, which for free electrons of two spins gives $4\pi m_e\varepsilon/h^2$ occupied states per unit area. Each supplies a current $e/h$ per unit energy of normal motion, so the supply per unit $\varepsilon$ is $4\pi e m_e\varepsilon/h^3$. Expanding $W(\phi+\varepsilon)\simeq W(\phi)+c\varepsilon$, with $c=dW/d\phi$, and using $\int_0^\infty\varepsilon e^{-c\varepsilon}d\varepsilon=c^{-2}$, we obtain

$$J\simeq\frac{4\pi e m_e}{h^3c^2}e^{-W}. \tag{36}$$

The factor before the exponential is the charge supplied per unit area and time by electrons within about $1/c$ of the Fermi level. For rough values $\phi=3.1$ eV and $m_{\rm ox}=0.4m_e$, evaluating (35) numerically and using (36) gives $J$ of order $200\ {\rm A/cm^2}$. This assumes an emitter filled to well beyond $1/c\simeq0.3$ eV below the Fermi level, as in a metal. Conserving the momentum along the film raises the barrier by $(m_e/m_{\rm ox}-1)$ times the energy of that motion. In the same expansion this multiplies (36) by $m_{\rm ox}/m_e$, giving roughly $100\ {\rm A/cm^2}$. A silicon electrode is not a deeply filled free-electron emitter: its band filling near the interface is not large compared with $1/c$ and depends on the field, and its valleys have other masses. The figure is therefore an order of magnitude only. Taking it as it stands, the device current is about $0.2\ \mu{\rm A}$, and a series resistance of $1\ {\rm k}\Omega$ drops about 0.2 mV. The exponential field law then lowers $\lambda$ by about 0.5%, which is negligible here.

### Relation to real gate oxides

The example illustrates the model and does not predict a lifetime. The rate $\lambda$ was chosen, not measured, so the failure times in seconds and hours are not those of a real 1.6 nm film. Accelerated tests on films this thin commonly use higher voltages than 1.6 V. The acceleration factor of several million is not a measured property either; it follows from the assumed 40% field rise and the exponential law. A field of 14 MV/cm in the remaining cell is also close to the rough breakdown strength of good SiO$_2$, so extending a simple rate law to it is uncertain. Real films can break the assumptions of a fresh start, equal cells and constant rates. For the illustrative values above, breaking these assumptions in turn raises the failure probability at the 1 ppm time about sixfold, doubles the ratio of the times at which the slope is 1.2 and 1.8, and multiplies the slopes by 0.7.

A measured slope near 1 does not by itself establish this mechanism. A path needing one defect, a population of as-grown defects, or two defects generated on a slowing clock can also give a slope near 1 over some range. The model makes a more specific prediction: the slope should fall from 2 to 1 along the curve (26), with a factor of 8.8 in time between slopes 1.8 and 1.2. If the area is changed with the rates held fixed, the curves of $\beta$ against time should also coincide. By (3), however, this holds for any independent, identical columns, so it tests only that assumption. Testing the shape of the curve requires enough devices to resolve the early tail and a way to identify the completion of the first path above the tunnelling current.

Numerical values quoted here were computed with a short program.
